# Saturation-current uncertainty from work-function and affinity errors in Schottky-Mott alignment: a numerical check

```python
"""
Result under test: if work function W and electron affinity chi have independent
standard uncertainties of 0.05 eV, the ideal barrier phi = W - chi has
sigma = sqrt(2)*0.05 eV, and the thermionic saturation current
J0 = A* T^2 exp(-phi/kT) is uncertain by a factor exp(sigma/kT), about 15,
upwards AND downwards at 300 K.
Symbols: kT thermal energy (eV), A* effective Richardson constant,
ml, mt silicon valley masses / free-electron mass, Nd donor density.
Example: tungsten on n-type silicon (100), rough typical parameters.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, trapezoid
from scipy.optimize import brentq
from scipy.special import erf

q, m0, hbar, h = const.e, const.m_e, const.hbar, const.h
kB_eV = const.k / q
T = 300.0
kT = kB_eV * T

# Inputs (rough typical values for the named contact)
W, chi, u_in = 4.55, 4.05, 0.05          # eV
ml, mt, eps_r = 0.98, 0.19, 11.7
Nd_cm3 = 1e16
phi = W - chi
sigma = np.hypot(u_in, u_in)
factor = np.exp(sigma / kT)

# ---- Joint error distribution, summed directly on a two-dimensional grid ----
def error_grid(kind, n=1500):
    half = 8.0 if kind == "gaussian" else np.sqrt(3.0)
    z = half * (2 * (np.arange(n) + 0.5) / n - 1)
    w = np.exp(-z**2 / 2) if kind == "gaussian" else np.ones(n)
    w /= w.sum()
    return z[:, None], z[None, :], w[:, None] * w[None, :]

coverage = {}
for kind in ("gaussian", "uniform"):
    z1, z2, weight = error_grid(kind)
    dphi = u_in * z1 - u_in * z2
    assert abs(np.sqrt(np.sum(weight * dphi**2)) / sigma - 1) < 1e-5
    ratio = np.exp(-dphi / kT)
    inside = (ratio < factor) & (ratio > 1 / factor)
    coverage[kind] = np.sum(weight * inside)
    if kind == "gaussian":
        mean_ratio = np.sum(weight * ratio)
        rho = 0.5
        dchi = u_in * (rho * z1 + np.sqrt(1 - rho**2) * z2)
        sigma_corr_sum = np.sqrt(np.sum(weight * (u_in * z1 - dchi)**2))
# grid edges limit the accuracy of a probability to about 0.002
assert abs(coverage["gaussian"] - erf(1 / np.sqrt(2))) < 3e-3
assert abs(coverage["uniform"] - (1 - (1 - 1 / np.sqrt(6))**2)) < 3e-3
assert abs(mean_ratio / np.exp((sigma / kT)**2 / 2) - 1) < 1e-5
sigma_corr = np.sqrt(2 * u_in**2 - 2 * rho * u_in**2)
assert abs(sigma_corr_sum / sigma_corr - 1) < 1e-5

# ---- Thermionic flux and density from a three-dimensional k-space sum ----
def k_space_sum(barrier):
    """Current density (A/cm2) and electron density (1/cm3) at barrier top."""
    kmax = 6.5 * np.sqrt(2 * ml * m0 * const.k * T) / hbar
    g, wg = np.polynomial.legendre.leggauss(60)
    kx = (kmax * (g + 1) / 2)[:, None, None]
    wx = (kmax * wg / 2)[:, None, None]
    line = np.linspace(-kmax, kmax, 61)
    ky, kz = line[None, :, None], line[None, None, :]
    cell = wx * (line[1] - line[0])**2
    current = density = 0.0
    for mx, my, mz in ((ml, mt, mt), (mt, ml, mt), (mt, mt, ml)):
        energy = hbar**2 / (2 * m0) * (kx**2 / mx + ky**2 / my + kz**2 / mz) / q
        boltz = np.exp(-(barrier + energy) / kT)
        occ = boltz / (1 + boltz)
        velocity = hbar * kx / (mx * m0)
        pref = 2 * 2 / (2 * np.pi)**3          # two spins, two equal valleys
        current += q * pref * np.sum(cell * velocity * occ)
        density += 2 * pref * np.sum(cell * occ)   # both signs of kx
    return current * 1e-4, density * 1e-6

A_free = 4 * np.pi * q * m0 * const.k**2 / h**3 * 1e-4
A_star = A_free * (2 * mt + 4 * np.sqrt(ml * mt))
def J_ideal(barrier):
    return A_star * T**2 * np.exp(-barrier / kT)
Nc = 12 * (2 * np.pi * m0 * const.k * T / h**2)**1.5 * np.sqrt(ml * mt**2) * 1e-6
J_sum, n_sum = k_space_sum(phi)
J_sum_low, _ = k_space_sum(phi - sigma)
J_sum_high, _ = k_space_sum(phi + sigma)
assert abs(J_sum / J_ideal(phi) - 1) < 1e-5
assert abs(n_sum / (Nc * np.exp(-phi / kT)) - 1) < 1e-5
assert abs(J_sum_low / J_sum / factor - 1) < 1e-5
assert abs(J_sum / J_sum_high / factor - 1) < 1e-5
assert 14 < J_sum_low / J_sum < 17

# ---- Interface field, image-force lowering and tunnelling (eV and nm) ----
curv = q * Nd_cm3 * 1e6 / (eps_r * const.epsilon_0) * 1e-18   # V/nm2
image = q / (16 * np.pi * eps_r * const.epsilon_0) * 1e9      # eV nm
bulk_gap = kT * np.log(Nc / Nd_cm3)                           # Ec - EF in bulk
def surface_field(barrier):
    return np.sqrt(2 * curv * (barrier - bulk_gap - kT))      # V/nm

bending = phi - bulk_gap
def poisson(x, y):
    return [y[1], curv * (1 - np.exp(-y[0] / kT))]
def reached(x, y):
    return y[0] - bending
reached.terminal = True
start = 1e-4
sol = solve_ivp(poisson, (0, 3000), [start, start * np.sqrt(curv / kT)],
                events=reached, rtol=1e-9, atol=1e-12)
assert len(sol.t_events[0]) == 1
field = surface_field(phi)
assert abs(sol.y_events[0][0][1] / field - 1) < 2e-3

def wkb_exponent(x, potential, energies, mass):
    kappa = np.sqrt(2 * mass * m0 * q) / hbar * 1e-9
    excess = np.maximum(potential[None, :] - energies[:, None], 0)
    return 2 * kappa * trapezoid(np.sqrt(excess), x, axis=1)

def real_barrier(barrier):
    """Lowering (eV), tunnel/thermionic ratio, total current (A/cm2)."""
    f = surface_field(barrier)
    x = np.linspace(0.01, 1, 4000)**2 * f / curv
    v = barrier - f * x + curv * x**2 / 2 - image / x
    top = v.max()
    e = np.linspace(v[-1], top, 600)
    exponent = wkb_exponent(x, v, e, mt)
    tunnel = trapezoid(np.exp((top - e) / kT - exponent), e) / kT
    return barrier - top, tunnel, J_ideal(top) * (1 + tunnel)

x_test = np.linspace(0.01, 1, 4000)**2 * field / curv
depth = 0.1
num = wkb_exponent(x_test, phi - field * x_test, np.array([phi - depth]), mt)[0]
ana = 4 / 3 * np.sqrt(2 * mt * m0 * q) / hbar * 1e-9 * depth**1.5 / field
assert abs(num / ana - 1) < 0.01          # finite grid near the end points
lowering, tunnel, J_real = real_barrier(phi)
lowering_formula = 2 * np.sqrt(image * field)
assert abs(lowering - lowering_formula) < 3e-4   # curvature of depletion layer
factor_up = real_barrier(phi - sigma)[2] / J_real
factor_down = J_real / real_barrier(phi + sigma)[2]
for f_real in (factor_up, factor_down):
    assert abs(np.log(f_real) / np.log(factor) - 1) < 0.1

# ---- Finite drift velocity: emitted = returned + carried away ----
v_R = J_sum / (q * n_sum)                 # cm/s
v_D = 1e7                                # cm/s, rough saturated velocity
# unknowns: occupation relative to equilibrium, net flux relative to emission
occupation, drift_factor = np.linalg.solve([[1, 1], [v_D / v_R, -1]], [1, 0])
assert abs(drift_factor * (1 + v_R / v_D) - 1) < 1e-10

# ---- Pinning by interface states: solve the dipole equation ----
Eg, neutral = 1.12, 0.37                  # eV, neutral level above valence edge
D_states, gap_nm = 4.5e13, 0.5            # 1/(cm2 eV), nm; rough
dipole = q * D_states * 1e4 * gap_nm * 1e-9 / const.epsilon_0
def pinned(work, affinity):
    def mismatch(b):
        return work - affinity + dipole * (Eg - neutral - b) - b
    return brentq(mismatch, -2, 3, xtol=1e-13)
S = 1 / (1 + dipole)
phi_pin = pinned(W, chi)
assert abs(phi_pin - (S * phi + (1 - S) * (Eg - neutral))) < 1e-9
sigma_pin = np.hypot(pinned(W + u_in, chi) - phi_pin,
                     pinned(W, chi + u_in) - phi_pin)
assert abs(sigma_pin / (S * sigma) - 1) < 1e-6

# ---- Printed numbers ----
print(f"Temperature: {T:.0f} K; kT = {kT:.5f} eV")
print(f"Work function W: {W:.2f} eV; affinity chi: {chi:.2f} eV")
print(f"Standard uncertainty of each: {u_in:.2f} eV")
print(f"Ideal barrier: {phi:.2f} eV; sigma = {sigma:.4f} eV")
print(f"sigma/kT: {sigma/kT:.3f}")
print(f"One-sigma current factor, each way: {factor:.1f}")
print(f"Same factor from k-space sum: {J_sum_low/J_sum:.1f}")
print(f"Highest/lowest current in band: {factor**2:.0f}")
print(f"Factor from one 0.05 eV error alone: {np.exp(u_in/kT):.2f}")
print(f"Correlation {rho:.1f}: sigma = {sigma_corr:.4f} eV, "
      f"factor {np.exp(sigma_corr/kT):.2f}")
print(f"Fully opposed errors: {2*u_in:.2f} eV, factor {np.exp(2*u_in/kT):.1f}")
print(f"Band probability, Gaussian errors: {coverage['gaussian']:.2f}")
print(f"Band probability, uniform errors: {coverage['uniform']:.2f}")
print(f"Mean/median current, Gaussian errors: {mean_ratio:.1f}")
print(f"Linear lower limit J/J0: {1-sigma/kT:.2f}")
need = kT * np.log(2)
print(f"For factor 2: barrier sigma {need:.4f} eV, "
      f"each input {need/np.sqrt(2):.4f} eV")
for temp in (250, 293, 350, 400):
    print(f"Factor at {temp} K: {np.exp(sigma/(kB_eV*temp)):.1f}")
print(f"Silicon masses ml, mt: {ml:.2f}, {mt:.2f} (free-electron masses)")
print(f"Free-electron Richardson constant: {A_free:.1f} A/(cm2 K2)")
print(f"Effective Richardson constant: {A_star:.0f} A/(cm2 K2)")
print(f"Central J0: {J_ideal(phi):.3g} A/cm2")
print(f"J0 at phi+sigma: {J_ideal(phi+sigma):.3g} A/cm2")
print(f"J0 at phi-sigma: {J_ideal(phi-sigma):.3g} A/cm2")
print(f"Donors Nd: {Nd_cm3:.1e} 1/cm3; relative permittivity {eps_r:.1f}")
print(f"Nc: {Nc:.3g} 1/cm3; Nd/Nc = {Nd_cm3/Nc:.2e}")
print(f"Bulk Ec-EF: {bulk_gap:.3f} eV; band bending {bending:.3f} eV")
print(f"Interface field: {field*10:.4f} MV/cm")
print(f"Image-force lowering: {lowering:.4f} eV, "
      f"current factor {np.exp(lowering/kT):.2f}")
print(f"Tunnel/thermionic current, upper estimate: {tunnel:.2f}")
print(f"Uncertainty factor with both, up: {factor_up:.1f}")
print(f"Uncertainty factor with both, down: {factor_down:.1f}")
print(f"Emission velocity: {v_R:.2e} cm/s; drift velocity {v_D:.1e} cm/s")
print(f"Current multiplier from finite drift: {drift_factor:.2f}")
print(f"Interface states: {D_states:.1e} 1/(cm2 eV); gap {gap_nm:.1f} nm")
print(f"Eg: {Eg:.2f} eV; neutral level above valence edge {neutral:.2f} eV")
print(f"Pinning slope S: {S:.3f}; pinned barrier {phi_pin:.3f} eV")
print(f"Current reduction by pinning: {np.exp((phi_pin-phi)/kT):.0f} times")
print(f"Pinned sigma from W and chi: {sigma_pin:.4f} eV, "
      f"factor {np.exp(sigma_pin/kT):.2f}")
print("done: every assertion held")
```

Printed output:

```
Temperature: 300 K; kT = 0.02585 eV
Work function W: 4.55 eV; affinity chi: 4.05 eV
Standard uncertainty of each: 0.05 eV
Ideal barrier: 0.50 eV; sigma = 0.0707 eV
sigma/kT: 2.735
One-sigma current factor, each way: 15.4
Same factor from k-space sum: 15.4
Highest/lowest current in band: 238
Factor from one 0.05 eV error alone: 6.92
Correlation 0.5: sigma = 0.0500 eV, factor 6.92
Fully opposed errors: 0.10 eV, factor 47.9
Band probability, Gaussian errors: 0.68
Band probability, uniform errors: 0.65
Mean/median current, Gaussian errors: 42.1
Linear lower limit J/J0: -1.74
For factor 2: barrier sigma 0.0179 eV, each input 0.0127 eV
Factor at 250 K: 26.6
Factor at 293 K: 16.5
Factor at 350 K: 10.4
Factor at 400 K: 7.8
Silicon masses ml, mt: 0.98, 0.19 (free-electron masses)
Free-electron Richardson constant: 120.2 A/(cm2 K2)
Effective Richardson constant: 253 A/(cm2 K2)
Central J0: 0.0908 A/cm2
J0 at phi+sigma: 0.00589 A/cm2
J0 at phi-sigma: 1.4 A/cm2
Donors Nd: 1.0e+16 1/cm3; relative permittivity 11.7
Nc: 2.83e+19 1/cm3; Nd/Nc = 3.53e-04
Bulk Ec-EF: 0.205 eV; band bending 0.295 eV
Interface field: 0.0288 MV/cm
Image-force lowering: 0.0188 eV, current factor 2.07
Tunnel/thermionic current, upper estimate: 0.17
Uncertainty factor with both, up: 14.3
Uncertainty factor with both, down: 14.5
Emission velocity: 5.02e+06 cm/s; drift velocity 1.0e+07 cm/s
Current multiplier from finite drift: 0.67
Interface states: 4.5e+13 1/(cm2 eV); gap 0.5 nm
Eg: 1.12 eV; neutral level above valence edge 0.37 eV
Pinning slope S: 0.197; pinned barrier 0.701 eV
Current reduction by pinning: 2353 times
Pinned sigma from W and chi: 0.0139 eV, factor 1.71
done: every assertion held
```
